# A localised vibration at one stiffened spring in a monatomic chain

## Problem

An infinite chain consists of equal masses $m$ at spacing $d$, joined to their nearest neighbours by harmonic springs of constant $K$. One spring is replaced by a stiffer one,

$$K'=(1+\delta)K,\qquad \delta=0.5 .$$

The atoms move along the chain. Find every vibration that dies away on both sides of the stiff spring, state its symmetry, and give its frequency as a multiple of the maximum frequency $\omega_{\max}$ of the uniform chain.

Let $u_n$ be the displacement of atom $n$, and let the stiff spring join atoms 0 and 1. All atoms oscillate at one angular frequency $\omega$, so the acceleration of atom $n$ is $-\omega^2u_n$.

In the uniform chain, a wave $u_n\propto e^{iqnd}$ gives

$$m\omega^2=K(2-e^{iqd}-e^{-iqd})=2K(1-\cos qd)=4K\sin^2\frac{qd}{2}.$$

The host band therefore runs from zero to $\omega_{\max}=2\sqrt{K/m}$. At its top $qd=\pi$, and neighbours move oppositely with equal amplitudes.

## A tempting solution, which is wrong

The highest host mode has the pattern $+,-,+,-$, which stretches every spring as much as possible for a given amplitude. It seems natural to keep this pattern and ask what the stiff spring does to an atom beside it.

Atom 1 has displacement $u_1$, and both its neighbours have $-u_1$. Each of its springs is stretched or compressed by $2u_1$, so

$$m\omega^2u_1=2Ku_1+2K'u_1 .$$

With $K'=1.5K$ this gives $m\omega^2=5K$. The host maximum has $m\omega_{\max}^2=4K$, so the ratio would be

$$\frac{\omega}{\omega_{\max}}=\sqrt{\frac54}=1.118 .$$

## Where it fails

The equation for atom 1 is correct for the assumed pattern. The fault appears at atom 2, which has two ordinary springs. The same pattern gives there

$$m\omega^2u_2=2Ku_2+2Ku_2=4Ku_2 .$$

Atom 1 demands $m\omega^2=5K$ and atom 2 demands $4K$. A normal mode has one frequency for all atoms, so the pattern is not a mode of the altered chain. It does not die away either, as the problem requires. The amplitudes must be left free and found together with the frequency.

## The right solution

**The form of the tail.** For $n\ge2$ both springs of atom $n$ are ordinary, and Newton's law reads

$$m\omega^2u_n=K(2u_n-u_{n+1}-u_{n-1}). \tag{1}$$

Trying $u_n=At^{n-1}$ and dividing by $KAt^{n-1}$ gives

$$\frac{m\omega^2}{K}=2-t-\frac1t. \tag{2}$$

For a given frequency this is a quadratic equation for $t$ whose two roots have product 1. A decaying tail needs a root with $|t|<1$, and the other root, which grows, is discarded.

The squared frequency is real because the matrix of spring constants is symmetric. It is not negative because positive springs cannot store negative energy. Hence $t+1/t=2-m\omega^2/K$ is real and at most 2, which leaves two cases:

- If $-2\le t+1/t\le2$, both roots have modulus 1 and nothing decays. These are the frequencies of the host band.
- If $t+1/t<-2$, both roots are negative, and one of them has modulus below 1.

So a localised mode must have $t=-r$ with $0<r<1$. Equation (2) becomes

$$\frac{m\omega^2}{K}=2+r+\frac1r=\frac{(1+r)^2}{r}, \tag{3}$$

which exceeds 4 because $(1+r)^2-4r=(1-r)^2>0$. The mode lies above the band. Its displacements alternate in sign, as in the highest host mode, but they shrink by the factor $r$ from one atom to the next.

**The two symmetries.** Reflection in the centre of the stiff spring sends atom $n$ to atom $1-n$ and leaves the springs unchanged. If $u_n$ is a mode, so are the combinations $u_n+u_{1-n}$ and $u_n-u_{1-n}$, unless one of them vanishes. It is enough to look for even modes, $u_{1-n}=u_n$, and odd ones, $u_{1-n}=-u_n$. The left half then follows from the right half.

Atom 1 has an ordinary spring on its right and the stiff one on its left:

$$m\omega^2u_1=K(u_1-u_2)+K'(u_1-u_0),\qquad u_2=-ru_1. \tag{4}$$

Here $u_1=A$ is not zero, since otherwise the whole tail would vanish.

**Even case.** With $u_0=u_1$ the stiff spring is not stretched, and (4) gives $m\omega^2/K=1+r$. Equating this with (3),

$$1+r=2+r+\frac1r\quad\Longrightarrow\quad \frac1r=-1 .$$

No $r$ between 0 and 1 satisfies this, so there is no even localised mode.

**Odd case.** With $u_0=-u_1$ the stiff spring is stretched by $2u_1$, and (4) gives

$$\frac{m\omega^2}{K}=1+r+2(1+\delta). \tag{5}$$

Equating this with (3),

$$3+r+2\delta=2+r+\frac1r\quad\Longrightarrow\quad r=\frac{1}{1+2\delta}. \tag{6}$$

For every $\delta>0$ this lies between 0 and 1, so there is one localised mode, and it is antisymmetric. A softened spring that is still positive, $-1<\delta<0$, binds nothing: equation (6) then gives $r>1$, a negative $r$, or no finite $r$ at $\delta=-1/2$. The uniform chain, $\delta=0$, has $r=1$ and no decay.

**The frequency.** From (6), $1+r=2(1+\delta)/(1+2\delta)$. Inserting this in (3),

$$\frac{m\omega_b^2}{K}=\frac{4(1+\delta)^2}{(1+2\delta)^2}(1+2\delta)=\frac{4(1+\delta)^2}{1+2\delta}. \tag{7}$$

Dividing by $m\omega_{\max}^2/K=4$ and taking the root,

$$\frac{\omega_b}{\omega_{\max}}=\frac{1+\delta}{\sqrt{1+2\delta}}. \tag{8}$$

For $\delta=0.5$ the decay factor is $r=1/2$, equation (7) gives $m\omega_b^2=4.5K$, and

$$\boxed{\frac{\omega_b}{\omega_{\max}}=\frac{1.5}{\sqrt2}=\sqrt{\frac98}=1.061}$$

The displacements of atoms 1, 2, 3, 4 are in the ratio $1:-\tfrac12:\tfrac14:-\tfrac18$. Atom 2 now agrees with atom 1: its equation gives $m\omega^2/K=2+\tfrac12+2=4.5$. Direct diagonalisation of a ring of 400 atoms with one such spring also gives 4.500000, with one eigenvalue above the band.

## Why the rise is so small

Since $(1+\delta)^2=1+2\delta+\delta^2$, equation (8) can be written as

$$\left(\frac{\omega_b}{\omega_{\max}}\right)^2=1+\frac{\delta^2}{1+2\delta}. \tag{9}$$

For small $\delta$ the relative rise of the frequency is $\delta^2/2$. The wrong solution gives $\sqrt{1+\delta/2}$, a rise of about $\delta/4$, which has the wrong power of $\delta$. At $\delta=0.05$ the ring gives a rise of 0.00114, against 0.00125 from the leading term $\delta^2/2$. The factor $1/(1+2\delta)$ in (9) accounts for the difference.

The energy in the stiff spring explains the second power. At greatest displacement all the energy is potential. It equals the greatest kinetic energy,

$$E=\frac12m\omega_b^2\sum_nu_n^2=\frac12m\omega_b^2\,\frac{2A^2}{1-r^2},$$

where the sum is twice the geometric series $A^2(1+r^2+r^4+\dots)$. The stiff spring holds $\frac12K'(2A)^2=2K'A^2$. Its share is

$$p=\frac{2K'(1-r^2)}{m\omega_b^2}=2(1+\delta)\frac{r(1-r^2)}{(1+r)^2}=2(1+\delta)\frac{r(1-r)}{1+r}=1-r. \tag{10}$$

The last step uses $1+r=2(1+\delta)r$, which follows from (6). For weak stiffening $p\approx2\delta$: the mode spreads over many atoms and hardly feels the altered spring.

Now let $K'$ grow by $dK'$. For a mode normalised to $\sum u_n^2=1$, the change of $m\omega_b^2$ to first order is $dK'(u_1-u_0)^2$, because the first-order change of the mode's shape does not contribute. In terms of the share, $p=K'(u_1-u_0)^2/(m\omega_b^2)$, so

$$\frac{d\ln\omega_b^2}{d\delta}=\frac{p}{1+\delta}=\frac{2\delta}{(1+\delta)(1+2\delta)}=\frac{2}{1+\delta}-\frac{2}{1+2\delta}.$$

Integrating from $\delta=0$, where $\omega_b=\omega_{\max}$, gives $\ln(\omega_b^2/\omega_{\max}^2)=2\ln(1+\delta)-\ln(1+2\delta)$. This is equation (8) again.

At $\delta=0.5$ the stiff spring holds half the potential energy. The two central atoms carry the fraction $2A^2/[2A^2/(1-r^2)]=1-r^2=3/4$ of the kinetic energy.

In the opposite limit, $\delta\gg1$, $r$ tends to zero and (5) becomes $m\omega_b^2\approx2K'+K$. The two central atoms vibrate as a diatomic molecule, each also held by an ordinary spring to an almost motionless neighbour.

## Numbers in the regime of silicon

Silicon planes perpendicular to the [001] direction can be treated as such a chain if each plane moves rigidly along its normal. Successive planes are equivalent for this motion. Each "spring" is a whole sheet of bonds between two planes, with its constant counted per atom. Model parameters in this regime are $m=28$ u, $K=110$ N/m and $d=0.136$ nm. They give

$$f_{\max}=\frac{1}{\pi}\sqrt{\frac Km}=\frac1\pi\sqrt{\frac{110\ \text{N/m}}{28\times1.6605\times10^{-27}\ \text{kg}}}=15.48\ \text{THz},$$

close to the top of silicon's vibrational spectrum, which lies between 15 and 16 THz. With one sheet stiffened to 165 N/m,

$$f_b=1.0607\times15.48\ \text{THz}=16.42\ \text{THz},$$

or a quantum of 67.9 meV. The mode lies 0.94 THz above the band. Its amplitude falls by a factor $e$ over $d/\ln(1/r)=0.136\ \text{nm}/\ln2=0.196$ nm, less than two plane spacings.

Within the harmonic model this mode carries no net heat along the chain. All displacements are in phase or in antiphase, so the force in each spring is a quarter period out of step with the velocity of the atoms it joins, and the mean power passed on is zero.

## What the model leaves out

**Second neighbours.** Springs $K_2$ between second neighbours change the host dispersion to

$$m\omega^2=4K\sin^2\frac{qd}{2}+4K_2\sin^2qd .$$

The added term vanishes at $qd=\pi$, so the frequency there stays the same. It is still the maximum if $0\le K_2<K/4$: with $c=\cos qd$ the right side is $2K(1-c)+4K_2(1-c^2)$, whose slope $-2K-8K_2c$ is then negative for all $c$ from $-1$ to 1, so the largest value is at $c=-1$. The value of $K_2$ found below meets this condition, and $f_{\max}$ is unchanged. At $qd=\pi/2$ the right side is $2K+4K_2$, hence $(f_{1/2}/f_{\max})^2=\frac12+K_2/K$. The nearest-neighbour chain gives $f_{1/2}=10.95$ THz, whereas silicon has roughly 12 THz there. The rough value requires $K_2=0.10K$. Diagonalising the ring with these springs, the first-neighbour stiffening still being 50%, moves the ratio from 1.061 to 1.071 and the mode to 16.58 THz.

**Anharmonicity.** Real bonds soften as they vibrate. Model each spring by a Morse energy $V(s)=\frac{k}{2a^2}(1-e^{-as})^2$, where $s$ is its stretch and $k$ its harmonic constant. Then

$$V'=\frac ka(e^{-as}-e^{-2as}),\qquad V''=k(2e^{-2as}-e^{-as}).$$

Take a Gaussian stretch of mean $s_0$ and variance $\sigma^2$, and write $x=a^2\sigma^2$. The averages are $\langle e^{-jas}\rangle=e^{-jas_0+j^2x/2}$. Zero mean force requires $-as_0+x/2=-2as_0+2x$, so $as_0=3x/2$. The mean curvature, used as the effective spring constant in this mean-field estimate, is

$$\langle V''\rangle=k(2e^{-3x+2x}-e^{-3x/2+x/2})=ke^{-x}.$$

For the size of the stretches, take the chain literally, with a single atom of mass $m$ in each plane; a rigid sheet of many atoms would fluctuate far less, but the atoms of a real plane also move separately. At 400 K the quantum modes of this harmonic chain give root-mean-square stretches of 0.0076 nm for a distant host spring and 0.0063 nm for the stiff one. With a rough $a=15$ per nm the constants fall by 1.3% and 0.9%. In this estimate the mode drops to 16.33 THz, while the ratio barely moves, to 1.062. The estimate averages the curvature only. It leaves out the finite lifetime of the mode and a further fall in frequency, both caused by the cubic part of the spring energy as the stretches respond to the vibration. That further fall is the larger one: if the atoms of this Morse chain move classically at 400 K, the mode drops by about 0.4 THz in all, not 0.09 THz.

**Three dimensions.** The largest change comes from replacing the sheet by a single bond. Consider a simple cubic lattice with one displacement per atom, nearest-neighbour springs $K$ and one stiffened bond. Let $L$ be the host matrix in units of $K$, with band from 0 to 12, let $z=m\omega^2/K$, and let $b$ have entries $1$ and $-1$ on the bonded atoms. The mode obeys

$$(z-L)u=\delta\,b\,(b\cdot u)\quad\Longrightarrow\quad 1=\delta\,G(z),\qquad G(z)=b\cdot(z-L)^{-1}b .$$

Above the band $G$ falls as $z$ rises, so its largest value is the one at the band top, $G(12)=0.6776$. A mode above the band therefore needs $\delta>1/0.6776=1.48$, and a 50% stiffening binds none. In the chain, (6) gives $G=1/\delta=2r/(1-r)$, which diverges at the band top as $r\to1$, so any stiffening suffices.

**Beside real silicon.** The mode at 16.4 THz is a property of the model, not an observed line, and the 50% is chosen for the exercise. For a complete, uniform sheet the second-neighbour springs move the frequency by about $+0.16$ THz with the rough input of 12 THz, and by $+0.21$ THz if 12.3 THz is used instead; both are small beside the 0.94 THz gap. The full anharmonic fall, about 0.4 THz in the classical chain at 400 K, is larger, but the top of the host band falls by about 0.45 THz in the same chain, so the gap stays near 1.0 THz. These falls belong to the Morse chain, not to silicon. The quantum of the mode is about twice $k_BT$ at 400 K, and quantum occupations raise the second-order estimate of the mode's fall to about 0.47 THz. The chain also expands by $3ak_B/(2Kd)\approx2\times10^{-5}$ per kelvin, several times more than silicon does. A real layer with stiffer bonds may also contain foreign atoms, whose different mass would shift the mode by an amount not estimated here. If the stiff bonds are isolated, the chain does not apply. The cubic lattice shows that the mode can then be absent, though its threshold is not silicon's.

The numerical output lists the main values above, but not the full anharmonic falls, the thermal expansion, or the second-neighbour shift for 12.3 THz. Its highest even eigenvalue, 3.999753, lies just below 4 because the ring is finite. Even modes do not stretch the stiff spring, and the highest one on 400 atoms has $qd=\pi-2\pi/400$, which gives $4\cos^2(\pi/400)=3.999753$.

## Computed values

```
MODEL, delta = 0.5
m omega_b^2 / K from diagonalization: 4.500000
omega_b / omega_max: 1.060660
top even eigenvalue, units K/m: 3.999753
displacements of atoms 1 to 4, first = 1: 1.0000 -0.5000 0.2500 -0.1250
kinetic energy share of two central atoms: 0.7500
potential energy share of stiff spring: 0.5000
relative rise at delta = 0.05: 0.001136
delta^2/2 at delta = 0.05: 0.001250
EXAMPLE
mass: 28.0 u
host spring: 110.0 N/m
stiff spring: 165.0 N/m
plane spacing: 0.136 nm
host maximum frequency: 15.483 THz
bound-mode frequency: 16.422 THz
gap above band: 0.939 THz
host maximum quantum: 64.03 meV
bound-mode quantum: 67.91 meV
amplitude decay length (1/e): 0.196 nm
NEGLECTED: SECOND NEIGHBOURS
half-zone frequency, nearest neighbours: 10.95 THz
half-zone frequency, rough input: 12.0 THz
K2/K: 0.1007
omega_b / omega_max with K2: 1.0707
bound-mode frequency with K2: 16.58 THz
NEGLECTED: ANHARMONICITY
temperature: 400 K
Morse inverse range, rough input: 15.0 1/nm
rms stretch of host spring: 0.00755 nm
rms stretch of stiff spring: 0.00634 nm
host spring factor: 0.98726
stiff spring factor: 0.99098
softened host maximum: 15.384 THz
softened bound mode: 16.332 THz
softened omega_b / omega_max: 1.0617
NEGLECTED: THREE DIMENSIONS (scalar simple cubic lattice)
bond Green function at band top, units 1/K: 0.6776
threshold delta for one stiff bond: 1.476
```
